# How a Beta-Silyl Group Places the Double Bond in Nazarov Products: a program that tests the result

```python
# Result under test: in the cyclized Nazarov cation a C-Si bond beside the
# allyl end donates into the empty pi orbital more than C-H does. To second
# order, mixing of either bond with the pi system (both directions of
# transfer, printed together as donation) lowers the energy by
#   V = 2 h^2 [ sum_empty w c^2/(e_k-e) + sum_filled (1-w) c^2/(e*-e_k) ],
# and loss of silicon without its electron pair leaves the C2=C3 double bond.
# Atoms: C1 carries OH; C2, C5 are allyl ends; C3 carries Si; C4 carries H2.
# h: contact of bond hybrid and p orbital; w: carbon weight of the bond pair;
# e, e*: bond and antibond energies; c, e_k: pi amplitudes and energies.
# Model energies are in eV relative to the carbon p level.
import numpy as np
from scipy.constants import physical_constants, k as k_B, e as q_e, N_A
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE = physical_constants["Hartree energy in eV"][0]
T_CC, O_LEVEL, T_CO = 2.5, -5.0, 2.0
SI = (2.0, 4.0)      # level of the X hybrid, coupling in the C-X bond
HY = (0.0, 6.0)
HYBRID = np.sqrt(2 / 3)
rad = np.deg2rad


def contact(theta, part=HYBRID):
    return T_CC * part * np.cos(rad(theta))


def solve(pi, pi_pairs, bonds):
    """bonds: (pi site, X level, bond coupling, contact); energy, density."""
    n = len(pi)
    ham = np.zeros((n + 2 * len(bonds),) * 2)
    ham[:n, :n] = pi
    for j, (site, level, b, h) in enumerate(bonds):
        c, x = n + 2 * j, n + 2 * j + 1
        ham[x, x] = level
        ham[c, x] = ham[x, c] = -b
        ham[site, c] = ham[c, site] = -h
    vals, vecs = np.linalg.eigh(ham)
    nocc = pi_pairs + len(bonds)
    occ = vecs[:, :nocc]
    return 2 * vals[:nocc].sum(), 2 * occ @ occ.T


def bond_formula(bond):
    level, b = bond
    root = np.sqrt(level**2 / 4 + b**2)
    return level/2 - root, level/2 + root, (1 + level / (2*root)) / 2


def second_order(pi, pairs, site, bond, h):
    low, high, w = bond_formula(bond)
    vals, vecs = np.linalg.eigh(pi)
    c2 = vecs[site]**2
    return 2 * h**2 * (np.sum(w * c2[pairs:] / (vals[pairs:] - low))
                       + np.sum((1-w) * c2[:pairs] / (high - vals[:pairs])))


def donation(pi, pairs, site, bond, h):
    return (solve(pi, pairs, [(site, *bond, 0.0)])[0]
            - solve(pi, pairs, [(site, *bond, h)])[0])


# Hydroxyallyl pi system, order O, C1, C2, C5
allyl = np.zeros((4, 4))
allyl[0, 0] = O_LEVEL
allyl[0, 1] = allyl[1, 0] = -T_CO
for end in (2, 3):
    allyl[1, end] = allyl[end, 1] = -T_CC
vals, vecs = np.linalg.eigh(allyl)
lumo = vecs[:, 2]
assert abs(vals[2]) < 1e-10
assert np.allclose(lumo**2, [0, 0, 0.5, 0.5], atol=1e-10)
print(f"Model t(CC), O level, t(CO): {T_CC}, {O_LEVEL}, {T_CO} eV")
print(f"Model Si level, C-Si coupling: {SI[0]}, {SI[1]} eV")
print(f"Model H level, C-H coupling: {HY[0]}, {HY[1]} eV")
print("Pi levels of hydroxyallyl:", np.round(vals, 3) + 0.0, "eV")
print(f"LUMO weights O,C1,C2,C5: {np.round(lumo**2, 3)}")

h30 = contact(30)
print(f"Contact h at 30 degrees: {h30:.3f} eV")
ring_v = {}
for name, bond in (("Si", SI), ("H", HY)):
    approx = second_order(allyl, 2, 2, bond, h30)
    exact = donation(allyl, 2, 2, bond, h30)
    weak = donation(allyl, 2, 2, bond, 0.1 * h30)
    assert abs(weak / (0.01 * approx) - 1) < 0.01
    low, high, w = bond_formula(bond)
    ring_v[name] = exact
    print(f"C-{name} bond energy, carbon weight: {low:.3f} eV, {w:.3f}")
    print(f"C-{name} LUMO term alone: {h30**2 * w / -low:.3f} eV")
    print(f"C-{name} donation, 2nd order / full: {approx:.3f} / {exact:.3f} eV")
assert ring_v["Si"] > ring_v["H"]
print(f"C-Si donation if puckered to 0 deg: "
      f"{donation(allyl, 2, 2, SI, contact(0)):.3f} eV")

# Whole ring: Si and H on C3, two H on C4
ring = [(2, *SI, h30), (2, *HY, h30), (3, *HY, h30), (3, *HY, h30)]
e_ring, p_ring = solve(allyl, 2, ring)


def changed(j, b_scale=1.0, h_scale=1.0):
    new = list(ring)
    s, level, b, h = new[j]
    new[j] = (s, level, b * b_scale, h * h_scale)
    return solve(allyl, 2, new)


cost, relief, drop = {}, {}, {}
for name, j in (("Si", 0), ("H", 2)):
    b = ring[j][2]
    d = 1e-4
    slope = (changed(j, 1 + d)[0] - changed(j, 1 - d)[0]) / (2 * d * b)
    order = p_ring[4 + 2*j, 5 + 2*j]
    assert abs(slope + 2 * order) < 1e-5
    e_off, p_off = changed(j, 1.0, 0.0)
    drop[name] = p_off[4 + 2*j, 5 + 2*j] - order
    cost[name] = changed(j, 0.8)[0] - e_ring
    isolated = changed(j, 0.8, 0.0)[0] - e_off
    relief[name] = isolated - cost[name]
    print(f"C-{name} bond order without/with donation: "
          f"{order + drop[name]:.3f} / {order:.3f}")
    print(f"C-{name} 20% weakening cost without/with: "
          f"{isolated:.3f} / {cost[name]:.3f} eV")
assert drop["Si"] > drop["H"] > 0
assert relief["Si"] > relief["H"] > 0

# Departure of silicon while C3 becomes planar
track = []
for lam in np.linspace(0, 1, 21):
    part = HYBRID + (1 - HYBRID) * lam
    path = list(ring)
    path[0] = (2, SI[0], SI[1] * (1-lam), contact(30 * (1-lam), part))
    path[1] = (2, *HY, contact(30 + 60 * lam))
    dens = solve(allyl, 2, path)[1]
    track.append((lam, dens[2, 4]**2 + dens[2, 6]**2,
                  dens[1, 3]**2, dens[1, 2]**2, dens[5, 5]))
track = np.array(track)
assert np.all(np.diff(track[:, 1]) > 0)
assert track[-1, 2] > track[0, 2] and track[-1, 4] < 1e-8
print("Si loss: fraction, index C2-C3, C1-C5, C1-C2, Si electrons")
for row in track[::5]:
    print("  " + "  ".join(f"{abs(v):.3f}" for v in row))

# Protonation of the hydroxydiene: remaining pi systems
chain = np.zeros((4, 4))
chain[0, 0] = O_LEVEL
chain[0, 1] = chain[1, 0] = -T_CO
chain[1, 2] = chain[2, 1] = chain[2, 3] = chain[3, 2] = -T_CC
at_c5, at_c3 = solve(chain, 2, [])[0], solve(allyl, 2, [])[0]
assert at_c5 < at_c3
print(f"Model pi energy favours protonation at C5 over C3 by: {at_c3 - at_c5:.3f} eV")


# Independent molecular-orbital calculations
def unit(v):
    return np.array(v) / np.linalg.norm(v)


def silyl(carbon, direction, reference):
    u = unit(direction)
    si = carbon + 1.90 * u
    e1 = reference - carbon
    e1 = unit(e1 - u * (e1 @ u))
    e2 = np.cross(u, e1)
    atoms = [("Si", si)]
    for a in rad(np.array([60, 180, 300])):
        side = np.cos(a) * e1 + np.sin(a) * e2
        atoms.append(("H", si + 1.48 * (u/3 + np.sqrt(8)/3 * side)))
    return atoms


def hartree_fock(atoms, basis):
    mol = gto.M(atom=[(s, tuple(r)) for s, r in atoms], basis=basis,
                charge=1, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    return mf


def ethyl_type(group, theta, angle=np.rad2deg(np.arccos(-1/3))):
    cb, cp = np.zeros(3), np.array([0, 0, 1.45])
    a = rad(angle)
    u = np.array([np.sin(a), 0, np.cos(a)])
    atoms = [("C", cb), ("C", cp)]
    atoms += silyl(cb, u, cp) if group == "Si" else [("H", 1.09 * u)]
    for phi in rad(np.array([120, 240])):
        s = np.sqrt(8) / 3
        atoms.append(("H", 1.09 * np.array(
            [s * np.cos(phi), s * np.sin(phi), -1/3])))
    for psi in rad(np.array([theta + 90, theta + 270])):
        s = np.sin(rad(60))
        atoms.append(("H", cp + 1.09 * np.array(
            [s * np.cos(psi), s * np.sin(psi), 0.5])))
    return hartree_fock(atoms, "6-31g*")


def p_functions(mol, atom, axis):
    return [i for i, lab in enumerate(mol.ao_labels(fmt=None))
            if lab[0] == atom and lab[2].endswith("p") and lab[3] == axis]


def p_population(mf, axis):
    ps = mf.make_rdm1() @ mf.get_ovlp()
    return sum(ps[i, i] for i in p_functions(mf.mol, 1, axis))


si0, si45, si90 = [ethyl_type("Si", a) for a in (0, 45, 90)]
hy0, hy90 = [ethyl_type("H", a) for a in (0, 90)]
barrier = (si90.e_tot - si0.e_tot) * HARTREE
control = (hy90.e_tot - hy0.e_tot) * HARTREE
midway = (si90.e_tot - si45.e_tot) * HARTREE / barrier
assert barrier > 0.4 and abs(control) < 0.1 * barrier
assert 0.35 < midway < 0.7   # cos^2 law gives 1/2; higher orders shift it
pop0, pop90 = p_population(si0, "x"), p_population(si90, "y")
assert pop0 > pop90


def model_torsion(theta, bond, scale=1.0):
    return solve(np.zeros((1, 1)), 0, [
        (0, *x, scale * contact(theta + turn))
        for x, turn in ((bond, 0), (HY, 120), (HY, 240))])


m0, m90 = model_torsion(0, SI), model_torsion(90, SI)
model_barrier = m90[0] - m0[0]
empty = np.zeros((1, 1))
v_diff = (second_order(empty, 0, 0, SI, contact(0))
          - second_order(empty, 0, 0, HY, contact(0)))
weak = model_torsion(90, SI, 0.1)[0] - model_torsion(0, SI, 0.1)[0]
assert abs(weak / (0.01 * v_diff) - 1) < 0.02
assert 1/3 < model_barrier / barrier < 3
kj = q_e * N_A / 1000
print(f"RHF torsion barrier, silylethyl: {barrier:.3f} eV"
      f" = {barrier * kj:.1f} kJ/mol")
print(f"RHF torsion barrier, ethyl: {control:.5f} eV")
print(f"RHF share of barrier at 45 deg: {midway:.3f}")
print(f"Model barrier, 2nd order / full: {v_diff:.3f} / "
      f"{model_barrier:.3f} eV")
print(f"RHF p population at 0 / 90 deg: {pop0:.3f} / {pop90:.3f}")
print(f"Model p population at 0 / 90 deg: {m0[1][0, 0]:.3f} / "
      f"{m90[1][0, 0]:.3f}")
mp0, mp90 = [mp.MP2(m).run().e_tot for m in (si0, si90)]
print(f"MP2 torsion barrier, silylethyl: {(mp90 - mp0) * HARTREE:.3f} eV")
bridged = ethyl_type("Si", 0, 95)
print(f"RHF energy change, C-C-Si 109.5 to 95 deg: "
      f"{(bridged.e_tot - si0.e_tot) * HARTREE:.3f} eV")


def ring_cation(oh_side):
    c3 = np.array([0.775, 0, 0])
    c2 = c3 + 1.48 * np.array([-np.cos(rad(103)), np.sin(rad(103)), 0])
    c1 = np.array([0, c2[1] + np.sqrt(1.40**2 - c2[0]**2), 0])
    flip = np.array([-1, 1, 1])
    c4, c5 = c3 * flip, c2 * flip
    oxygen = c1 + np.array([0, 1.31, 0])
    atoms = [("C", r) for r in (c1, c2, c3, c4, c5)]
    atoms += [("O", oxygen), ("H", oxygen + 0.97 * np.array(
        [oh_side * np.sin(rad(70)), np.cos(rad(70)), 0]))]
    out2 = -unit(unit(c1 - c2) + unit(c3 - c2))
    atoms += [("H", c2 + 1.09 * out2), ("H", c5 + 1.09 * out2 * flip)]
    out3 = -unit(unit(c2 - c3) + unit(c4 - c3))
    half = rad(54.75)
    up = np.cos(half) * out3 + np.array([0, 0, np.sin(half)])
    down = up * np.array([1, 1, -1])
    atoms += silyl(c3, up, c2) + [("H", c3 + 1.09 * down)]
    atoms += [("H", c4 + 1.09 * v * flip) for v in (up, down)]
    return hartree_fock(atoms, "6-31g")


def pi_index(mf, a, b):
    ps = mf.make_rdm1() @ mf.get_ovlp()
    ia, ib = p_functions(mf.mol, a, "z"), p_functions(mf.mol, b, "z")
    return np.sum(ps[np.ix_(ia, ib)] * ps[np.ix_(ib, ia)].T)


cations = [ring_cation(side) for side in (1, -1)]
pairs = {"C2-C3": (1, 2), "C4-C5": (3, 4), "C1-C5": (0, 4), "C1-C2": (0, 1)}
index = {name: np.mean([pi_index(m, *ab) for m in cations])
         for name, ab in pairs.items()}
assert index["C2-C3"] > index["C4-C5"]
assert index["C1-C5"] > index["C1-C2"]
model_index = {"C2-C3": p_ring[2, 4]**2 + p_ring[2, 6]**2,
               "C4-C5": p_ring[3, 8]**2 + p_ring[3, 10]**2,
               "C1-C5": p_ring[1, 3]**2, "C1-C2": p_ring[1, 2]**2}
for name in pairs:
    print(f"Ring pi index {name}, RHF / model: {index[name]:.3f} / "
          f"{model_index[name]:.3f}")

temperature = 273.15
need = k_B * temperature / q_e * np.log(99)
print(f"Barrier difference for 99:1 at {temperature} K: {need:.3f} eV"
      f" = {need * kj:.1f} kJ/mol")
print("tests ok")
```

Output:

```
Model t(CC), O level, t(CO): 2.5, -5.0, 2.0 eV
Model Si level, C-Si coupling: 2.0, 4.0 eV
Model H level, C-H coupling: 0.0, 6.0 eV
Pi levels of hydroxyallyl: [-6.016 -2.755  0.     3.771] eV
LUMO weights O,C1,C2,C5: [0.  0.  0.5 0.5]
Contact h at 30 degrees: 1.768 eV
C-Si bond energy, carbon weight: -3.123 eV, 0.621
C-Si LUMO term alone: 0.622 eV
C-Si donation, 2nd order / full: 0.829 / 0.786 eV
C-H bond energy, carbon weight: -6.000 eV, 0.500
C-H LUMO term alone: 0.260 eV
C-H donation, 2nd order / full: 0.427 / 0.421 eV
C-Si donation if puckered to 0 deg: 1.032 eV
C-Si bond order without/with donation: 0.970 / 0.873
C-Si 20% weakening cost without/with: 1.541 / 1.348 eV
C-H bond order without/with donation: 1.000 / 0.974
C-H 20% weakening cost without/with: 2.400 / 2.324 eV
Si loss: fraction, index C2-C3, C1-C5, C1-C2, Si electrons
  0.000  0.210  0.500  0.376  0.655
  0.250  0.349  0.554  0.320  0.489
  0.500  0.563  0.622  0.255  0.261
  0.750  0.738  0.666  0.212  0.068
  1.000  0.798  0.681  0.195  0.000
Model pi energy favours protonation at C5 over C3 by: 0.517 eV
RHF torsion barrier, silylethyl: 0.713 eV = 68.8 kJ/mol
RHF torsion barrier, ethyl: 0.00009 eV
RHF share of barrier at 45 deg: 0.542
Model barrier, 2nd order / full: 0.963 / 0.712 eV
RHF p population at 0 / 90 deg: 0.254 / 0.114
Model p population at 0 / 90 deg: 0.349 / 0.148
MP2 torsion barrier, silylethyl: 0.936 eV
RHF energy change, C-C-Si 109.5 to 95 deg: 0.181 eV
Ring pi index C2-C3, RHF / model: 0.125 / 0.210
Ring pi index C4-C5, RHF / model: 0.068 / 0.099
Ring pi index C1-C5, RHF / model: 0.477 / 0.500
Ring pi index C1-C2, RHF / model: 0.410 / 0.376
Barrier difference for 99:1 at 273.15 K: 0.108 eV = 10.4 kJ/mol
tests ok
```
